# Signal speed on a narrow niobium line with kinetic inductance: a numerical check

```python
"""
Result under test: a superconducting line of square section (side s), with
penetration depth lam and capacitance per length C, has kinetic inductance
per length Lk = mu0 lam^2/s^2 and kinetic-only speed vk = 1/sqrt(Lk C).
Magnetic inductance lowers the speed. With uniform dielectric eps_r and an
ideal return, Lk + mu0 eps0 eps_r/C <= L <= Lk + L_uniform, where L_uniform is
the magnetic inductance of uniformly distributed current.
The model return path is a round shield of inner radius b. SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, k0, k1

mu0, eps0, c = const.mu_0, const.epsilon_0, const.c
e, m, h, kB = const.e, const.m_e, const.h, const.k

# Inputs; material values are rough typical ones for niobium films
side, lam, cap = 100e-9, 90e-9, 0.2e-9
eps_r, Tc, T, xi = 4.0, 9.2, 4.2, 15e-9
freq, current = 100e9, 0.1e-3
area = side**2

# Kinetic-only estimate
Lk = mu0 * lam**2 / area
vk = 1 / np.sqrt(Lk * cap)
Zk = np.sqrt(Lk / cap)
density = m / (mu0 * e**2 * lam**2)

# Test: London screening by carriers of this density has depth lam
points = 4001
x = np.linspace(0, 20 * lam, points)
dx = x[1] - x[0]
band = np.zeros((3, points))
band[0, 2:] = 1 / dx**2
band[2, :-2] = 1 / dx**2
band[1, 1:-1] = -2 / dx**2 - mu0 * density * e**2 / m
band[1, 0] = band[1, -1] = 1
rhs = np.zeros(points)
rhs[0] = 1
field = solve_banded((1, 1), band, rhs)
depth = trapezoid(field, x)
assert abs(depth / lam - 1) < 1e-4

# Test: normal modes of accelerated carriers on an open-ended line
cells, length = 300, 1e-3
step = length / cells
difference = np.diff(np.eye(cells), axis=0) / step
velocity_from_voltage = (e / m) * difference
voltage_from_velocity = -(density * e * area / cap) * difference.T
modes = np.linalg.eigvalsh(-voltage_from_velocity @ velocity_from_voltage)
v_mode = np.sqrt(modes[1]) * length / np.pi
v_mode2 = np.sqrt(modes[2]) * length / (2 * np.pi)
assert abs(v_mode / vk - 1) < 1e-4
assert abs(v_mode2 / vk - 1) < 1e-4
assert abs(vk / 7e7 - 1) < 0.02


def log_kernel(z, b, self_distance):
    """Logarithmic potential of line sources inside a grounded round shield."""
    distance = np.abs(z[:, None] - z[None, :])
    np.fill_diagonal(distance, self_distance)
    image = np.abs(1 - z[:, None] * np.conj(z[None, :]) / b**2)
    return np.log(b * image / distance)


def capacitance(b, per_side=100):
    """Capacitance per length of the square in the shield, by surface panels."""
    d = side / per_side
    t = (np.arange(per_side) + 0.5) * d - side / 2
    z = np.concatenate([(side / 2 + 1j * t) * 1j**k for k in range(4)])
    kernel = log_kernel(z, b, d / (2 * np.e))
    charge = np.linalg.solve(kernel, np.ones(len(z)))
    return 2 * np.pi * eps0 * eps_r * charge.sum()


# Test: effective radius of a square conductor in a distant shield
far = 100 * side
radius_num = far * np.exp(-2 * np.pi * eps0 * eps_r / capacitance(far))
radius_exact = side * gamma(0.25)**2 / (4 * np.pi**1.5)
assert abs(radius_num / radius_exact - 1) < 5e-3

b = brentq(lambda r: capacitance(r) - cap, side, 10 * side)
L_ext = mu0 * eps0 * eps_r / cap

# Geometric mean distance within a unit square, from its definition
mean_log = dblquad(lambda y, u: 2 * (1 - u) * (1 - y) * np.log(u*u + y*y),
                   0, 1, 0, 1, epsabs=1e-7, epsrel=1e-7)[0]
gmd = np.exp(mean_log)


def line_inductance(depth_value, n):
    """Total and uniform-current magnetic inductance; current in filaments."""
    d = side / n
    t = (np.arange(n) + 0.5) * d - side / 2
    z = (t[:, None] + 1j * t[None, :]).ravel()
    magnetic = mu0 / (2 * np.pi) * log_kernel(z, b, gmd * d)
    total = magnetic + np.eye(n * n) * mu0 * depth_value**2 / d**2
    flow = np.linalg.solve(total, np.ones(n * n))
    return 1 / flow.sum(), magnetic.mean(), flow.reshape(n, n)


# Test: both bounds at three penetration depths, and grid convergence
for trial in (30e-9, 90e-9, 300e-9):
    L_trial, L_uni_trial, _ = line_inductance(trial, 20)
    Lk_trial = mu0 * trial**2 / area
    assert Lk_trial + L_ext < L_trial < Lk_trial + L_uni_trial
L_ideal, L_uniform, flow = line_inductance(lam, 24)
assert abs(line_inductance(lam, 16)[0] / L_ideal - 1) < 1e-3
L_uniform_formula = mu0 / (2 * np.pi) * np.log(b / (gmd * side))
assert abs(L_uniform / L_uniform_formula - 1) < 2e-3
crowding = flow[0, 0] / flow[12, 12]
v_bound = 1 / np.sqrt((Lk + L_ext) * cap)
v_ideal = 1 / np.sqrt(L_ideal * cap)

# Thick superconducting shield: formula against integrated energy
L_shield = mu0 * lam * k0(b / lam) / (2 * np.pi * b * k1(b / lam))
r = np.linspace(b, b + 20 * lam, 20001)
B = mu0 / (2 * np.pi * b) * k1(r / lam) / k1(b / lam)
J = np.gradient(r * B, r, edge_order=2) / (mu0 * r)
energy = trapezoid((B**2 / (2*mu0) + mu0*lam**2*J**2 / 2) * 2*np.pi*r, r)
assert abs(2 * energy / L_shield - 1) < 1e-4
L_full = L_ideal + L_shield
v_full = 1 / np.sqrt(L_full * cap)

# Weak-coupling BCS gap at the temperature of use
gap0 = np.pi * np.exp(-np.euler_gamma) * kB * Tc


def fermi(energy_over_kT):
    return 0.5 * (1 - np.tanh(energy_over_kT / 2))


def gap_ratio(t):
    """Gap divided by its zero-temperature value, at t = T/Tc."""
    kt = t * kB * Tc / gap0

    def residual(g):
        def integrand(s):
            E = np.hypot(s, g)
            return 2 * fermi(E / kt) / E
        near = quad(integrand, 0, g, limit=200)[0]
        rest = quad(integrand, g, g + 40 * kt, limit=200)[0]
        return np.log(g) + near + rest
    return brentq(residual, 0.02, 1.0)


assert abs(gap_ratio(0.99) / (1.74 * np.sqrt(0.01)) - 1) < 0.03
gap = gap_ratio(T / Tc) * gap0


def conductivity(w, kt):
    """Dirty-limit sigma1, sigma2 over normal value; energies over the gap."""
    def reactive(theta):
        E = 1 - w / 2 + w / 2 * np.sin(theta)
        top = (E*E + 1 + w*E) * np.tanh((E + w) / (2 * kt))
        return top / np.sqrt((1 + E) * (E + w + 1))

    def lossy(u):
        E = np.cosh(u)
        occupation = np.exp(-E/kt) / (1 + np.exp(-E/kt))
        occupation -= np.exp(-(E+w)/kt) / (1 + np.exp(-(E+w)/kt))
        return occupation * (E*E + 1 + w*E) / np.sqrt((E + w)**2 - 1)
    s2 = quad(reactive, -np.pi / 2, np.pi / 2)[0] / w
    top_u = np.arccosh(1 + 40 * kt)
    s1 = 2 / w * quad(lossy, 0, top_u, epsabs=0, epsrel=1e-8, limit=200)[0]
    return s1, s2


kt, w = kB * T / gap, h * freq / gap
s1_low, s2_low = conductivity(1e-3, kt)
static = np.pi * np.tanh(1 / (2 * kt))
assert abs(s2_low * 1e-3 / static - 1) < 2e-3
s1_cold = conductivity(0.02, 0.02)[0]
s1_limit = 4 / 0.02 * np.exp(-1 / 0.02) * np.sinh(0.5) * k0(0.5)
assert abs(s1_cold / s1_limit - 1) < 0.04   # limit omits terms of order kT/gap
s1, s2 = conductivity(w, kt)
Lk_shift = static / (w * s2) - 1

# Attenuation of the kinetic-only line
omega = 2 * np.pi * freq
resistance = omega * Lk * s1 / s2
decay_length = 2 * Zk / resistance
propagation = np.sqrt((resistance + 1j*omega*Lk) * 1j*omega*cap)
assert abs(decay_length * propagation.real - 1) < 0.01

# Current nonlinearity: Ginzburg-Landau order estimate, for a pair density
# that follows the signal
flux0 = h / (2 * e)
I_depair = area * flux0 / (3 * np.sqrt(3) * np.pi * mu0 * lam**2 * xi)


def gl_current(q):
    return area * flux0 / (2*np.pi*mu0*lam**2*xi) * q * (1 - q*q)


best = minimize_scalar(lambda q: -gl_current(q), bounds=(0, 1),
                       method="bounded")
assert abs(-best.fun / I_depair - 1) < 1e-6
q = brentq(lambda y: gl_current(y) - current, 0, 1 / np.sqrt(3))
nonlinear_shift = 1 / (1 - 3 * q*q) - 1

print(f"side of square line: {side*1e9:.0f} nm")
print(f"penetration depth: {lam*1e9:.0f} nm")
print(f"capacitance per length: {cap*1e9:.2f} fF/um")
print(f"effective carrier density: {density:.3e} m^-3")
print(f"screening depth found numerically: {depth*1e9:.3f} nm")
print(f"kinetic inductance: {Lk*1e6:.4f} pH/um")
print(f"kinetic-only speed: {vk:.4e} m/s")
print(f"speed from carrier normal mode: {v_mode:.4e} m/s")
print(f"kinetic-only speed over c: {vk/c:.4f}")
print(f"kinetic-only impedance: {Zk:.2f} ohm")
print(f"kinetic-only delay: {1e-3/vk*1e12:.2f} ps/mm")
print(f"relative permittivity of dielectric: {eps_r:.1f}")
print(f"speed in dielectric, no kinetic part: {c/np.sqrt(eps_r):.4e} m/s")
print(f"model shield inner radius: {b*1e9:.1f} nm")
print(f"external inductance: {L_ext*1e6:.4f} pH/um")
print(f"uniform-current magnetic inductance: {L_uniform*1e6:.4f} pH/um")
print(f"lower bound on inductance: {(Lk+L_ext)*1e6:.4f} pH/um")
print(f"solved inductance, ideal shield: {L_ideal*1e6:.4f} pH/um")
print(f"upper bound on inductance: {(Lk+L_uniform)*1e6:.4f} pH/um")
print(f"corner-cell/central-cell current density: {crowding:.3f}")
print(f"upper bound on speed: {v_bound:.4e} m/s")
print(f"speed, ideal shield: {v_ideal:.4e} m/s")
print(f"change from kinetic-only: {100*(v_ideal/vk-1):.1f} %")
print(f"niobium shield inductance: {L_shield*1e6:.4f} pH/um")
print(f"inductance with niobium shield: {L_full*1e6:.4f} pH/um")
print(f"speed, niobium shield: {v_full:.4e} m/s")
print(f"change from kinetic-only: {100*(v_full/vk-1):.1f} %")
print(f"critical temperature, rough: {Tc:.1f} K")
print(f"temperature of use: {T:.1f} K")
print(f"weak-coupling BCS gap Delta at use: {gap/e*1e3:.3f} meV")
print(f"pair-breaking frequency for this gap: {2*gap/h/1e9:.0f} GHz")
print(f"test frequency: {freq/1e9:.0f} GHz")
print(f"kinetic-only wavelength at test frequency: {vk/freq*1e6:.0f} um")
print(f"kinetic inductance shift there: {100*Lk_shift:.2f} %")
print(f"sigma1/sigma2 there: {s1/s2:.4f}")
print(f"kinetic-only amplitude 1/e length there: {decay_length*1e3:.2f} mm")
print(f"coherence length, rough: {xi*1e9:.0f} nm")
print(f"signal current: {current*1e3:.2f} mA")
print(f"depairing current, estimate: {I_depair*1e3:.2f} mA")
print(f"inductance shift from current: {100*nonlinear_shift:.4f} %")
print("all tests passed")
```

Printed output:

```
side of square line: 100 nm
penetration depth: 90 nm
capacitance per length: 0.20 fF/um
effective carrier density: 3.486e+27 m^-3
screening depth found numerically: 90.000 nm
kinetic inductance: 1.0179 pH/um
kinetic-only speed: 7.0087e+07 m/s
speed from carrier normal mode: 7.0087e+07 m/s
kinetic-only speed over c: 0.2338
kinetic-only impedance: 71.34 ohm
kinetic-only delay: 14.27 ps/mm
relative permittivity of dielectric: 4.0
speed in dielectric, no kinetic part: 1.4990e+08 m/s
model shield inner radius: 179.6 nm
external inductance: 0.2225 pH/um
uniform-current magnetic inductance: 0.2781 pH/um
lower bound on inductance: 1.2404 pH/um
solved inductance, ideal shield: 1.2951 pH/um
upper bound on inductance: 1.2960 pH/um
corner-cell/central-cell current density: 1.130
upper bound on speed: 6.3490e+07 m/s
speed, ideal shield: 6.2135e+07 m/s
change from kinetic-only: -11.3 %
niobium shield inductance: 0.0816 pH/um
inductance with niobium shield: 1.3767 pH/um
speed, niobium shield: 6.0266e+07 m/s
change from kinetic-only: -14.0 %
critical temperature, rough: 9.2 K
temperature of use: 4.2 K
weak-coupling BCS gap Delta at use: 1.358 meV
pair-breaking frequency for this gap: 657 GHz
test frequency: 100 GHz
kinetic-only wavelength at test frequency: 701 um
kinetic inductance shift there: -1.29 %
sigma1/sigma2 there: 0.0169
kinetic-only amplitude 1/e length there: 13.17 mm
coherence length, rough: 15 nm
signal current: 0.10 mA
depairing current, estimate: 8.30 mA
inductance shift from current: 0.0065 %
all tests passed
```
